# High-Frequency Moments of the Hubbard Self-Energy, Green's Function and Hybridization, part 2

The problem is the large-$|z|$ form of the self-energy $\Sigma$ for electrons with the Hamiltonian

$$H=\sum_{ij\sigma}h_{ij\sigma}c^\dagger_{i\sigma}c_{j\sigma}+\sum_iU_i\hat n_{i\uparrow}\hat n_{i\downarrow},\qquad \hat n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}.$$

The matrix $h_\sigma$ includes $-\mu$ and may depend on spin. Units have $\hbar=k_B=1$. Averages are thermal, with $H|m\rangle=E_m|m\rangle$, $p_m=e^{-\beta E_m}/Z$ and $\beta=1/T$. Frequencies are $z=i\omega$, $\omega=(2l+1)\pi T$. The opposite spin is $\bar\sigma$, and in formulas for spin $\sigma$, $n_i=\langle\hat n_{i\bar\sigma}\rangle$. The Green's function is $G_{ij\sigma}(\tau)=-\langle T_\tau c_{i\sigma}(\tau)c^\dagger_{j\sigma}(0)\rangle$, with transform $G(i\omega)=\int_0^\beta d\tau\,e^{i\omega\tau}G(\tau)$.

A first derivation wrote the coefficients $M_k$ of $z^{-k-1}$ in $G$ as averages of commutators. It gave

$$\Sigma=M_1-h+\frac{M_2-M_1^2}{z}+O(z^{-2}),$$
$$\Sigma_{ij\sigma}(z)=\delta_{ij}\left[U_in_i+\frac{U_i^2n_i(1-n_i)}{z}\right]+O(z^{-2}).$$

A polarized three-site cluster checked this numerically. Below, $\Sigma_k$ is the coefficient of $z^{-k}$ in $\Sigma$.

The second derivation treats an impurity. The operator $d_\sigma$ acts on a level $e$ with interaction $U$, and $b_{p\sigma}$ acts on noninteracting bath levels $\varepsilon_p$, with real couplings $V_p$. These energies are measured from $\mu$. Write $\hat n=d^\dagger_{\bar\sigma}d_{\bar\sigma}$ and $n=\langle\hat n\rangle$. With $G$ the impurity Green's function,

$$\Delta(z)=\sum_p\frac{V_p^2}{z-\varepsilon_p},\qquad
\Sigma(z)=z-e-\Delta(z)-\frac1{G(z)}.$$

The coefficient of $z^{-k}$ in $\Delta$ is $\Delta_k$. The first derivation gave $M_0=1$, $M_1=a=e+Un$, $M_2=a^2+s+\Delta_1$ and $\Sigma=Un+s/z+O(z^{-2})$, with $s=U^2n(1-n)$.

Single-site, paramagnetic dynamical mean-field theory (DMFT) uses one local $\Sigma$ on a uniform lattice and requires $G=G_{\rm loc}$, where

$$G_{\rm loc}(z)=\int\frac{\rho(\varepsilon)\,d\varepsilon}{z+\mu-\varepsilon-\Sigma(z)}.$$

The band density of states $\rho$ has mean $m_1$ and central moments $m_2,m_3,m_4$. With $e=m_1-\mu$, the lattice side gives $\Delta=z-e-\Sigma-1/G_{\rm loc}$ and

$$\Delta_1=m_2,\qquad \Delta_2=m_2a+m_3,$$
$$\Delta_3=m_2(a^2+s)+2am_3+m_4-m_2^2.$$

### Two exact equations of motion

For fermionic operators $A$ and $B$, define the correlation function

$$\langle\!\langle A;B\rangle\!\rangle_z
=\sum_{mn}\frac{(p_m+p_n)\langle m|A|n\rangle\langle n|B|m\rangle}{z-(E_n-E_m)}.$$

Here $p_m$ and $E_m$ are the thermal weights and eigenvalues of $H$. With $x=E_n-E_m$, the identity $z/(z-x)=1+x/(z-x)$ gives two equivalent equations. The factor $x$ may be assigned to either operator:

$$z\langle\!\langle A;B\rangle\!\rangle
=\langle\{A,B\}\rangle+\langle\!\langle[A,H];B\rangle\!\rangle,$$
$$z\langle\!\langle A;B\rangle\!\rangle
=\langle\{A,B\}\rangle+\langle\!\langle A;[H,B]\rangle\!\rangle.$$

Let $d=d_\sigma$ and $b_p=b_{p\sigma}$. Define

$$G=\langle\!\langle d;d^\dagger\rangle\!\rangle,\quad
F=\langle\!\langle\hat nd;d^\dagger\rangle\!\rangle,\quad
I=\langle\!\langle\hat nd;d^\dagger\hat n\rangle\!\rangle.$$

The required commutators are

$$[d,H]=ed+\sum_pV_pb_p+U\hat nd,\qquad
[b_p,H]=\varepsilon_pb_p+V_pd.$$

Acting on the left operator in $G$ gives

$$(z-e)G=1+\sum_pV_p\langle\!\langle b_p;d^\dagger\rangle\!\rangle+UF.$$

The bath equation has no constant term, because $\{b_p,d^\dagger\}=0$:

$$(z-\varepsilon_p)\langle\!\langle b_p;d^\dagger\rangle\!\rangle=V_pG.$$

Substitution turns the bath sum into $\Delta G$. Hence

$$(z-e-\Delta)G=1+UF.$$

Since $z-e-\Delta=\Sigma+G^{-1}$ by definition, this equation says $\Sigma G=UF$.

Now act on the right operator in $F$. Hermitian conjugation of the commutators gives

$$[H,d^\dagger]=ed^\dagger+\sum_pV_pb_p^\dagger+Ud^\dagger\hat n,\qquad
[H,b_p^\dagger]=\varepsilon_pb_p^\dagger+V_pd^\dagger.$$

The equal-time terms are $\langle\{\hat nd,d^\dagger\}\rangle=n$ and $\langle\{\hat nd,b_p^\dagger\}\rangle=0$. Eliminating the bath as before gives

$$(z-e-\Delta)F=n+UI.$$

These two equations determine the self-energy in terms of correlation functions. Start with $\Sigma=UF/G$ and use $1/G=z-e-\Delta-\Sigma$:

$$\Sigma=UF(z-e-\Delta)-UF\Sigma
=U(n+UI)-UF\Sigma.$$

In the last term replace $\Sigma$ by $UF/G$. The result is

$$\Sigma=Un+U^2\left(I-\frac{F^2}{G}\right).$$

This identity holds at every $z$ where the functions and the division are defined. It separates the Hartree term from the rest. The function $I$ contains the motion of an electron tied to the presence of the opposite spin, and $F^2/G$ is subtracted from it. At $U=0$ the two spins are independent, so $F=nG$ and $F^2/G=n^2G$, which is one-electron propagation weighted by the mean density.

### Expansion of the identity

At large $z$, a correlation function begins with $\langle\{A,B\}\rangle/z$. Because $\hat n^2=\hat n$,

$$I=\frac nz+\frac q{z^2}+O(z^{-3}),\qquad
F=\frac nz+\frac f{z^2}+O(z^{-3}).$$

The coefficient $f$ follows by commuting $H$ with the right operator:

$$f=\langle\{\hat nd,[H,d^\dagger]\}\rangle=en+Un=(e+U)n.$$

The bath part vanishes because $d$ and $b_p^\dagger$ anticommute. The first equation of motion now gives the moments of $G$. With

$$\frac1{z-e-\Delta}=\frac1z+\frac e{z^2}+\frac{e^2+\Delta_1}{z^3}+O(z^{-4}),$$

multiplication by $1+UF=1+Un/z+Uf/z^2+O(z^{-3})$ gives

$$M_0=1,\qquad M_1=e+Un=a,$$
$$M_2=e^2+\Delta_1+eUn+U(e+U)n
=e^2+2eUn+U^2n+\Delta_1.$$

These are the moments found in the first derivation. For the self-energy, square the series for $F$ and invert $G=1/z+a/z^2+O(z^{-3})$:

$$F^2=\frac{n^2}{z^2}+\frac{2nf}{z^3}+O(z^{-4}),\qquad
\frac1G=z-a+O(z^{-1}).$$

Their product is

$$\frac{F^2}{G}=\frac{n^2}{z}+\frac{2nf-n^2a}{z^2}+O(z^{-3}).$$

At order $1/z$, the identity gives $U^2(n-n^2)=U^2n(1-n)$. This is the same tail. The subtraction of $n^2$ arises here from $F^2/G$, whereas in the first derivation it came from $M_1^2$.

### Where the density no longer suffices

The next coefficient is $\Sigma_2=U^2(q-2nf+n^2a)$. To obtain $q$, commute $H$ with the left operator in $I$:

$$[\hat nd,H]=\hat n[d,H]+[\hat n,H]d.$$

The first term is $(e+U)\hat nd+\sum_pV_p\hat nb_p$. Its anticommutator with $d^\dagger\hat n$ has average $(e+U)n$; the bath contribution vanishes. For the second term define

$$X=[\hat n,H]=\sum_pV_p\left(d^\dagger_{\bar\sigma}b_{p\bar\sigma}
-b^\dagger_{p\bar\sigma}d_{\bar\sigma}\right).$$

The operator $X$ commutes with $d_\sigma$. With $\hat n_\sigma=d^\dagger_\sigma d_\sigma$,

$$\{Xd,d^\dagger\hat n\}=X\hat n(1-\hat n_\sigma)+\hat nX\hat n_\sigma.$$

An electron cannot be created on an occupied level or removed from an empty one. Thus

$$X\hat n=-\sum_pV_pb^\dagger_{p\bar\sigma}d_{\bar\sigma},\qquad
\hat nX=\sum_pV_pd^\dagger_{\bar\sigma}b_{p\bar\sigma}.$$

The Hamiltonian is real in the occupation basis, so these thermal averages are real. An average and that of its Hermitian conjugate are then equal. The contribution of $X$ to $q$ is

$$K=\sum_pV_p\left\langle(2\hat n_\sigma-1)
d^\dagger_{\bar\sigma}b_{p\bar\sigma}\right\rangle,\qquad q=(e+U)n+K.$$

Substituting $q$, $f$ and $a$ gives

$$\frac{\Sigma_2}{U^2}=(e+U)n+K-2n^2(e+U)+n^2(e+Un).$$

The terms in $e$ combine to $en(1-n)$. The terms in $U$ combine to $U(n-2n^2+n^3)=Un(1-n)^2$. Therefore

$$\Sigma_2=U^2\left\{n(1-n)[e+U(1-n)]+K\right\}.$$

The average $K$ measures bath hopping of one spin, weighted by the occupation of the other. It is a static average, but it is not a function of the impurity density written in the first two coefficients.

For an isolated atom $V_p=0$. Then $[\hat nd,H]=(e+U)\hat nd$, so $F=n/(z-e-U)$. The first equation of motion gives

$$G=\frac{1+UF}{z-e}
=\frac{z-e-U(1-n)}{(z-e)(z-e-U)}.$$

Using $\Sigma=UF/G$,

$$\Sigma=\frac{Un(z-e)}{z-e-U(1-n)}
=Un+\frac{U^2n(1-n)}{z-e-U(1-n)}.$$

Its expansion reproduces $s$ and the part of $\Sigma_2$ without $K$. Hybridization leaves the form of the first two coefficients unchanged, although it affects them through $n$.

### A triangular-lattice example

Take a triangular lattice with hopping amplitude $-t$, $U=8t$, $\mu=t$ and $T=0.5t$. All energies below are in units of $t$. A periodic $12\times12$ momentum mesh gives $m_1=0$, $m_2=6$, $m_3=-12$ and $m_4=90$. The impurity level is $e=-1$.

Two bath levels with equal couplings can carry the three required moments. Their common coupling satisfies $2V^2=\Delta_1=6$, so $V=\sqrt3=1.732$. Their mean energy is

$$\frac{\Delta_2}{\Delta_1}=a+\frac{m_3}{m_2}=a-2.$$

Their variance is $\Delta_3/\Delta_1-(\Delta_2/\Delta_1)^2$. The terms in $a$ cancel:

$$s+\frac{m_4-m_2^2}{m_2}-\left(\frac{m_3}{m_2}\right)^2
=s+9-4=s+5.$$

The bath energies are therefore $a-2\pm\sqrt{s+5}$. They depend on $n$, while exact diagonalization of the impurity gives a density that depends on the bath. Solving for equality gives $n=0.40234$. Then

$$a=-1+8(0.40234)=2.2187,$$
$$s=64(0.40234)(0.59766)=15.3896,$$

and the bath energies are $-4.297$ and $4.734$. The moments of $G$ are $M_0=1$, $M_1=2.2187$ and

$$M_2=(2.2187)^2+15.3896+6=26.312.$$

The hybridization moments are

$$\Delta_1=6,\qquad \Delta_2=6(2.2187)-12=1.312,$$
$$\Delta_3=6[(2.2187)^2+15.3896]+2(2.2187)(-12)+54=122.62.$$

The numerical check extracts these coefficients by contour integrals. On the lattice side it constructs $\Delta$ from the momentum sum and the impurity self-energy.

Agreement of three moments does not make the bath self-consistent. The fourth coefficient is $501.3$ on the lattice side but $80.3$ for the two-level bath. The lattice density is $0.373$, compared with $0.402$ on the impurity. The example is therefore a moment-matched impurity, not a converged DMFT solution.

The next self-energy coefficient is $\Sigma_2=71.52$, of which $58.19$ is the atomic part and $13.33$ comes from $U^2K$. On the imaginary axis $\Sigma_2/(i\omega)^2=-\Sigma_2/\omega^2$, so the leading error of the two-term tail is real. At $\omega=64.40$ this estimate has magnitude $71.52/(64.40)^2=0.0172$; the full error is $0.0171$. At $\omega=17.28$ the full error is $0.224$, and the tail's imaginary part, $-0.891$, differs from the calculated $-0.785$ by 13 percent of the latter. The ratio $\Sigma_2/s=4.65$ sets the frequency scale at which the next term equals the $1/z$ term in magnitude. In this example the tail becomes accurate only well above that scale: the full error is 25 percent of the magnitude of the $1/z$ term at $\omega=17.28$ and 7 percent at $\omega=64.40$. The ratio alone does not fix the accuracy. The $\Sigma_2$ term is real on the imaginary axis, so the error in the imaginary part comes from odd orders, beginning at $z^{-3}$, which this ratio does not measure.

### Use in a density sum

The moments also correct a truncated Matsubara sum. The equal-time limit $\tau\to0^-$ gives

$$n_\sigma=T\sum_\omega G(i\omega)e^{i\omega0^+}.$$

For a single level of energy $x$ this sum is the Fermi function $f_F(x)=1/(e^{x/T}+1)$. At $x=0$ it gives $T\sum_\omega e^{i\omega0^+}/(i\omega)=1/2$. Differentiation with respect to $x$ gives $T\sum_\omega1/(i\omega)^2=f_F'(0)=-1/(4T)$. Subtracting and restoring the first two terms of $G$ yields

$$n_\sigma=\frac12-\frac{M_1}{4T}
+2T\sum_{\omega>0}\left[\operatorname{Re}G(i\omega)+\frac{M_1}{\omega^2}\right].$$

Positive and negative frequencies were paired using $G(-i\omega)=G(i\omega)^*$. The $M_2$ term is odd in $\omega$ and cancels.

With 50 positive frequencies, the sum without the $M_1$ correction gives $0.40683$. Its error is $4.5\times10^{-3}$ relative to an exact density of $0.40234$, or about 1.1 percent. The cutoff midway between the last included and first omitted frequencies is $\Omega=100\pi T=157.1$. Replacing the omitted sum by an integral predicts an error $M_1/(\pi\Omega)=4.5\times10^{-3}$, in agreement. Including $M_1$ reduces the magnitude of the error to $4.9\times10^{-6}$.

### What the two derivations assume

Both derivations use fermionic anticommutation, a thermal state of a time-independent Hamiltonian, and an instantaneous on-site density interaction. Neither assumes small $U$, low temperature or a decoupling of correlated averages. Both large-frequency expansions require the moments used in them to be finite. A bath with frequency-independent hybridization at all energies violates this condition: its total squared coupling diverges, and the stated expansion of $\Delta$ does not exist. The proofs given here then do not apply, but the $1/z$ coefficient of $\Sigma$ need not fail. For $\Delta(i\omega)=-i\Gamma$ at $\omega>0$, with particle-hole symmetry, $T=0$ and second order in $U$, the imaginary part of $\Sigma$ still approaches $-U^2/(4\omega)$. Its correction, about $+0.75\,\Gamma U^2/\omega^2$, is imaginary at order $\omega^{-2}$, so it is not a term of a power series in $1/z$ with real coefficients.

The commutator-moment derivation assumes no division into impurity and bath. It applies to an inhomogeneous lattice and proves that the $1/z$ coefficient is local there. Its input is a short list of equal-time averages, and its output is a finite number of coefficients.

The equation-of-motion derivation uses more structure. The bath must be noninteracting and coupled linearly to the impurity, so that it can be eliminated exactly. In return, it gives an identity for $\Sigma$ at finite frequency. Real couplings are no restriction. If the hybridization is $\sum_{p\sigma}(V_pd^\dagger_\sigma b_{p\sigma}+V_p^*b^\dagger_{p\sigma}d_\sigma)$ with complex $V_p$, the phase of each $V_p$ can be absorbed into $b_{p\sigma}$. Then $V_p^2$ is replaced by $|V_p|^2$ in $\Delta$, and $K$ keeps the form given above, because the product $V_pb_{p\sigma}$ is unchanged.

DMFT is an additional assumption, used to relate $\Delta$ to a lattice. The neglect of nonlocal self-energy does not conflict with the exact lattice tail through order $1/z$, because those two coefficients are local. It can fail from order $1/z^2$ onward. Even the first two coefficients require the correct density: an approximate calculation that inserts a wrong $n$ has the correct formula but the wrong tail.

If the interaction also acts between sites, exchanges spins or transfers pairs between orbitals, $[c_i,H]$ contains other operators. The moment method still applies, but its averages must be recalculated. The simple variance $U^2n(1-n)$ belongs to the on-site density interaction treated here.

## Computed results

```
Energy unit: hopping t; densities are per spin
CLUSTER: U_i [t] = [3. 5. 2.]  T [t] = 0.5
h without field [t]: [[-1.5, -1.0, 0.4], [-1.0, -2.0, -0.7], [0.4, -0.7, -0.5]]
field, -for up +for down [t]: [ 0.6 -0.3  0.2]
n_up: [0.861326 0.214007 0.599102]
n_down: [0.154113 0.762858 0.284461]
Sigma_0 up, diagonal [t]: [0.462339 3.814289 0.568922]
Sigma_1 up, diagonal [t^2]: [1.17326  4.522645 0.814171]
Sigma_0 down, diagonal [t]: [2.583979 1.070036 1.198204]
Sigma_1 down, diagonal [t^2]: [1.074989 4.205204 0.960715]
largest off-diagonal Sigma_1 [t^2]: 8.6e-15
LATTICE: U = 8.0 t, mu = 1.0 t, T = 0.5 t, mesh 12 x 12
band mean m1 = 0.0000 t, m2 = 6.0000 t^2
m3 = -12.0000 t^3, m4 = 90.0000 t^4
impurity level e = -1.0000 t
impurity density n = 0.40234156
bath energies [t]: -4.296754, 4.734219
each bath coupling V = 1.732051 t
a = e + U n = 2.218732 t
Sigma_0: contour 3.218732, U n 3.218732 t
Sigma_1: contour 15.389621, U^2 n(1-n) 15.389621 t^2
Sigma_2: contour 71.518600 t^3
Sigma_2 parts: atomic 58.192274, U^2 K 13.326325 t^3
K = 0.208224 t
G moments: M0 1.000000, M1 2.218732 t, M2 26.312395 t^2
Delta_1 [t^2]: lattice 6.00000, bath 6.00000
Delta_2 [t^3]: lattice 1.31239, bath 1.31239
Delta_3 [t^4]: lattice 122.62479, bath 122.62479
Delta_4 [t^5]: lattice 501.25483, bath 80.34050
w = 17.2788 t: Sigma = 3.021178 -0.785472 i t
  tail imaginary part -0.890667 t, |error| 2.238e-01 t
w = 64.4026 t: Sigma = 3.201780 -0.236418 i t
  tail imaginary part -0.238959 t, |error| 1.714e-02 t
w = 252.8982 t: Sigma = 3.217616 -0.060810 i t
  tail imaginary part -0.060853 t, |error| 1.118e-03 t
offset of z^2*remainder from Sigma_2, w=200,400 t: 3.46631, 1.73541 t^3
density sum, 50 positive frequencies: plain 0.40683262
density sum with M1 tail: 0.40233668
errors: plain 4.491e-03, with M1 tail -4.879e-06
lattice density, 1000 positive frequencies: 0.372897
```
